Dear colleague,

The square-root law at a Rayleigh–Wood threshold assumes that all the light arrives from one direction. Your reflectometer illuminates the silicon grating with a cone, so here I drop that assumption, keep the others, and work out what the cone does to the square-root term.

**Where the assumption enters**

I take an infinite grating of pitch $\Lambda$ = 500 nm in air of index 1, with lines along $y$, normal along $z$ and a profile that is mirror symmetric in $x$. The light is polarised along or across the lines, the time factor is $e^{-i\omega t}$, and the spectrometer resolves each wavelength $\lambda=2\pi/k$. A ray with transverse direction cosines $\mathbf s=(s_x,s_y)$ produces reflected orders with normal wavevectors $k\kappa_m$, where

$$\kappa_m^2=1-(s_x+m\lambda/\Lambda)^2-s_y^2 .$$

The root $\kappa_m$ is positive for a propagating order and positive imaginary for an evanescent one. At normal incidence the orders $m=\pm1$ both reach $\kappa_m=0$ at $\lambda_R=\Lambda$. With $\delta=\lambda-\lambda_R$,

$$\kappa_{\pm1}^2=-2(\delta/\Lambda\pm s_x)-(\delta/\Lambda\pm s_x)^2-s_y^2 .$$

Let $\eta$ be the larger of $|\delta|/\Lambda$ and $|\mathbf s|$, and assume $\eta\ll1$. The last two terms are of order $\eta^2$ and change the root by at most order $\eta$, so

$$\kappa_{\pm1}=\sqrt{2/\Lambda}\,\sqrt{-\delta\mp\Lambda s_x}+O(\eta). \tag{1}$$

The photon energy at $\lambda_R$, 2.48 eV, exceeds the silicon gap of 1.12 eV (compiled value, Wing 2021). I take the substrate to be absorbing, with a permittivity analytic in $\lambda$, so that its own normal wavevectors have no branch point at a real wavelength. The outgoing-wave conditions in air, $\partial_z\mathbf E_m=ik\kappa_m\mathbf E_m$, contain $\kappa_m$ linearly. I assume that no resonance pole lies at the threshold, meaning that the linear field problem is invertible there. Its solution is then analytic in $\kappa_{1}$, $\kappa_{-1}$, $\delta$ and $\mathbf s$, treated as independent variables.

For unit incident amplitude the specular Jones vector is therefore $\mathbf r=\mathbf r_R+\mathbf a_+\kappa_1+\mathbf a_-\kappa_{-1}+O(\eta)$. Mirror symmetry gives $g=\mathbf r_R^\dagger\mathbf a_\pm$ the same value for both signs, and the specular efficiency $R=\mathbf r^\dagger\mathbf r$ becomes

$$R=R_R+2\,\mathrm{Re}\,[g(\kappa_1+\kappa_{-1})]+O(\eta).$$

From here on I keep the term of order $\eta^{1/2}$, and all sizes quoted below refer to that term. Writing $(X)_+=\max(X,0)$ and inserting (1),

$$R-R_R=\frac12\sum_\pm\Big[c_<\,(-\delta\mp\Lambda s_x)_+^{1/2}+c_>\,(\delta\pm\Lambda s_x)_+^{1/2}\Big], \tag{2}$$

$$c_<=4\sqrt{2/\Lambda}\;\mathrm{Re}\,g,\qquad c_>=-4\sqrt{2/\Lambda}\;\mathrm{Im}\,g .$$

A new order with electric-field amplitude $\mathbf r_{\pm1}$ has the efficiency

$$D_{\pm1}=|\mathbf r_{\pm1}|^2\,\frac{\mathrm{Re}\,\kappa_{\pm1}}{\kappa_0}\simeq b\,(-\delta\mp\Lambda s_x)_+^{1/2}, \tag{3}$$

where $b=\sqrt{2/\Lambda}\,|\mathbf r_{\pm1}|^2$ is evaluated at threshold and assumed nonzero.

The assumption of one direction enters at the next step, in setting $s_x=0$ for all the light. It gives $R=R_R+c\sqrt{|\delta|}$, with $c=c_<$ below threshold and $c=c_>$ above, and $D_{\pm1}=b\sqrt{\lambda_R-\lambda}$ below threshold. Without it, each ray has its own pair of thresholds, at $\delta=\mp\Lambda s_x$.

**Averaging over the cone**

Let mutually incoherent rays fill the disc $|\mathbf s|\le A$ with uniform power, where $A$ is the numerical aperture, and let the detector collect the whole specular beam. Put $s_x=At$. The chord of the disc at fixed $t$ gives the normalised weight $p(t)=(2/\pi)\sqrt{1-t^2}$, whose odd moments vanish and for which $\langle t^2\rangle=1/4$ and $\langle t^4\rangle=1/8$. The thresholds spread over a half-width

$$w=\Lambda A .$$

Define $u=\delta/w$ and

$$F(u)=\frac2\pi\int_{-1}^{1}\sqrt{1-t^2}\;(u-t)_+^{1/2}\,dt . \tag{4}$$

Since $p$ is even, the two orders contribute equally, and the averages of (2) and (3) are

$$\langle R\rangle-R_R=\sqrt w\,\big[c_<F(-u)+c_>F(u)\big],\qquad \langle D_{\pm1}\rangle=b\sqrt w\,F(-u). \tag{5}$$

**The first correction**

For $u\ge1$ all rays lie on the same side of their thresholds, and $F(-u)=0$. In $F(u)$ I expand

$$\sqrt{u-t}=\sqrt u\,\Big[1-\frac{t}{2u}-\frac{t^2}{8u^2}-\frac{t^3}{16u^3}-\frac{5t^4}{128u^4}-\dots\Big]$$

and insert the moments. The same steps with $u\to-u$ cover the other side, so for $|\delta|\ge w$

$$\langle R\rangle-R_R=c\sqrt{|\delta|}\,\Big[1-\frac{w^2}{32\,\delta^2}-\frac{5\,w^4}{1024\,\delta^4}-\dots\Big]. \tag{6}$$

The first correction is thus a fractional deficit $(\Lambda A/\delta)^2/32$. The same bracket multiplies the efficiency of the new orders for $\delta\le-w$. It is even in $\delta$, so the ratio of the square-root terms at two opposite detunings in this range remains $c_>/c_<$.

Every term after the first in the bracket is negative, because the even binomial coefficients of the square root beyond the zeroth are negative. The deficit in this range is therefore largest at $|\delta|=w$. There (4) gives $F(1)=32\sqrt2/(15\pi)$, a deficit of 3.97 %.

**Inside the spread of thresholds**

For $|u|<1$ the cone straddles the threshold, and I return to (4). With $\zeta=(1+u)/2$, the substitution $t=-1+2\zeta v$ turns it into Euler's integral for the hypergeometric function:

$$F(u)=\frac{8\sqrt2}{\pi}\,\zeta^2\int_0^1\sqrt{v(1-v)(1-\zeta v)}\,dv=\sqrt2\,\zeta^2\,{}_2F_1\big(-\tfrac12,\tfrac32;3;\zeta\big). \tag{7}$$

Its derivative is $F'(u)=\sqrt2\,\zeta\,{}_2F_1(-\tfrac12,\tfrac32;2;\zeta)$. Three consequences follow.

First, $F\to\sqrt2\,\zeta^2$ as $\zeta\to0$. The new orders appear at $\lambda_R+w$, and they start quadratically:

$$\langle D_{\pm1}\rangle\simeq\frac{\sqrt2\,b}{4\,w^{3/2}}\,(\lambda_R+w-\lambda)^2 .$$

Second, the cusp acquires an offset and a finite slope. At $\delta=0$,

$$\langle R\rangle-R_R=F(0)\,(c_<+c_>)\sqrt w,\qquad \frac{d\langle R\rangle}{d\lambda}=F'(0)\,\frac{c_>-c_<}{\sqrt w}. \tag{8}$$

Putting $t=-\sqrt v$ in (4) and in its derivative gives the beta functions $F(0)=B(\tfrac34,\tfrac32)/\pi$ = 0.305 and $F'(0)=B(\tfrac14,\tfrac32)/(2\pi)$ = 0.556. The correction, of order $A^2$ at fixed detuning in (6), is of order $\sqrt A$ at the threshold.

Third, if $c_<$ and $c_>$ have the same sign, the plane-wave cusp is an extremum at $\lambda_R$, and the cone moves it to $\delta=u_*w$, where

$$c_>F'(u_*)=c_<F'(-u_*). \tag{9}$$

The slope of (5) has the sign of $-c_<$ at $u=-1$, of $c_>-c_<$ at $u=0$, and of $c_>$ at $u=1$. For unequal coefficients a root therefore lies on the side with the smaller $|c|$. The ratio $c_</c_>$ fixes $u_*$, so the displacement is proportional to $A$.

**The size for your grating**

I assume a model aperture $A$ = 0.01, a cone of half-angle 0.57°. Then $w$ = 5.0 nm, and the cusp is rounded between 495 and 505 nm. The table compares the plane-wave factor with its average. Multiplied by $b$, these give the efficiency of each new order; multiplied by $c_<$, they give the first term of (5). The $c_>$ term is the mirror image about $\lambda_R$.

| $\lambda$ (nm) | $(-\delta)_+^{1/2}$ (nm$^{1/2}$) | $\sqrt w\,F(-u)$ (nm$^{1/2}$) | Change (%) | First correction in (6) (%) |
|---|---|---|---|---|
| 490.0 | 3.16 | 3.14 | −0.815 | −0.781 |
| 495.0 | 2.24 | 2.15 | −3.97 | −3.125 |
| 497.5 | 1.58 | 1.39 | −12.1 | – |
| 500.0 | 0 | 0.682 | – | – |
| 502.5 | 0 | 0.185 | – | – |

The profile and the permittivity enter through $g$ and $b$, which cancel from these percentages. At $\lambda_R$ itself, each new order already carries the efficiency that a plane wave would give it at a distance $F(0)^2w$ = 0.465 nm below threshold.

For an absolute size I assume a model grating with $\mathrm{Re}\,g$ = −0.02 and $\mathrm{Im}\,g$ = 0.01, so the next numbers belong to that model. Its coefficients are $c_<$ = −0.00506 nm$^{-1/2}$ and $c_>$ = −0.00253 nm$^{-1/2}$, and its cusp is a peak. By (8), the cone lowers the specular efficiency at $\lambda_R$ by 0.52 percentage points. Equation (9) gives $u_*$ = 0.460, which moves the peak by 2.3 nm toward longer wavelengths. Reading the pitch from the peak position would overestimate it by 0.46 %.

To bring the first correction in (6) down to a fraction $f$ at detuning $\delta$, you need $A=\sqrt{32f}\,|\delta|/\Lambda$. For 1 % at 1 nm from threshold this is $A$ = 0.0011. At the aperture assumed above, that detuning lies inside the rounded region, and the square-root term to fit there is (5), with $w=\Lambda A$.